# Effective Permittivity of a Ferroelectric–Dielectric Checkerboard by Two-Dimensional Duality: a program that tests the result

```python
"""
Result under test: a checkerboard of square columns with permittivities eps_f
(ferroelectric) and eps_d (dielectric), both isotropic in the plane, has the
transverse effective permittivity eps_eff = sqrt(eps_f * eps_d).

Piezoelectric coupling is left out, so the potential u obeys div(eps grad u) = 0.
Mirror symmetry reduces the periodic cell to a unit square: u = 0 at x = 0, u = 1 at x = 1, no flux through y = 0, 1.
The unit of length is the column width.  Bilinear finite elements on a mesh
graded towards the four-phase corner give eps_eff as the integral of
eps |grad u|^2.  The overall sign of the field is immaterial here.
"""
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

STIFF_X = np.array([[2, -2, 1, -1], [-2, 2, -1, 1],
                    [1, -1, 2, -2], [-1, 1, -2, 2]]) / 6.0
STIFF_Y = np.array([[2, 1, -2, -1], [1, 2, -1, -2],
                    [-2, -1, 2, 1], [-1, -2, 1, 2]]) / 6.0
MASS = np.array([[4, 2, 2, 1], [2, 4, 1, 2],
                 [2, 1, 4, 2], [1, 2, 2, 4]]) / 36.0
COARSE, FINE = 40, 80


def graded_mesh(left, right, layers, breaks=()):
    """Cell widths and signed cell-centre distances from the interface line."""
    def side(length):
        d = length * np.exp(-20.0 * np.arange(layers + 1) / layers)
        d = np.sort(np.concatenate([[0.0], d, list(breaks)]))
        return np.diff(d), 0.5 * (d[1:] + d[:-1])
    wl, cl = side(left)
    wr, cr = side(right)
    return np.concatenate([wl[::-1], wr]), np.concatenate([-cl[::-1], cr])


def connectivity(shape):
    nx, ny = shape
    node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    conn = np.stack([node[:-1, :-1], node[1:, :-1],
                     node[:-1, 1:], node[1:, 1:]], axis=-1).reshape(-1, 4)
    return node, conn


def assemble(element, conn, size):
    rows = np.repeat(conn, 4, axis=1).ravel()
    cols = np.tile(conn, (1, 4)).ravel()
    return coo_matrix((element.ravel(), (rows, cols)), shape=(size, size)).tocsr()


def stiffness(eps, hx, hy):
    ratio = (hy[None, :] / hx[:, None]).ravel()[:, None, None]
    return eps.ravel()[:, None, None] * (ratio * STIFF_X + STIFF_Y / ratio)


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def solve_cell(eps, hx, hy):
    """Energy per cell and cell-averaged gradient for unit mean gradient in x."""
    node, conn = connectivity(eps.shape)
    element = stiffness(eps, hx, hy)
    matrix = assemble(element, conn, node.size)
    lo, hi = node[1, 0], node[-1, 0]
    u = np.zeros(node.size, dtype=eps.dtype)
    u[hi:] = 1.0
    load = -(matrix[lo:hi] @ u)
    u[lo:hi] = factor(matrix[lo:hi, lo:hi]).solve(load)
    ue = u[conn]
    ue = ue - ue[:, :1]
    energy = np.einsum("ci,cij,cj->c", ue, element, ue).reshape(eps.shape)
    gx = (ue[:, 1] - ue[:, 0] + ue[:, 3] - ue[:, 2]).reshape(eps.shape)
    gy = (ue[:, 2] - ue[:, 0] + ue[:, 3] - ue[:, 1]).reshape(eps.shape)
    return energy, gx / (2 * hx[:, None]), gy / (2 * hy[None, :])


def checkerboard(x, y):
    return x[:, None] * y[None, :] > 0


def inclusion(x, y):
    return (x[:, None] < 0) & (y[None, :] < 0)


def effective(layout, eps_in, eps_out, left=0.5):
    """Coarse, fine and second-order extrapolated effective permittivity."""
    values = []
    for layers in (COARSE, FINE):
        h, c = graded_mesh(left, 1.0 - left, layers)
        eps = np.where(layout(c, c), eps_in, eps_out)
        values.append(solve_cell(eps, h, h)[0].sum())
    return values[0], values[1], (4 * values[1] - values[0]) / 3


def surface_decay_length(eps, h):
    """Slowest decay along z of a surface disturbance with the field's symmetry,
    if the permittivity along z equals the transverse one in each phase."""
    node, conn = connectivity(eps.shape)
    lo, hi = node[1, 0], node[-1, 0]
    stiff = assemble(stiffness(eps, h, h), conn, node.size)[lo:hi, lo:hi]
    weight = (eps * h[:, None] * h[None, :]).ravel()[:, None, None]
    mass = assemble(weight * MASS, conn, node.size)[lo:hi, lo:hi]
    lu = factor(stiff)
    v = np.random.default_rng(1).standard_normal(hi - lo)
    for _ in range(40):
        v = v - v[::-1]
        v /= np.sqrt(v @ (mass @ v))
        mv = mass @ v
        w = lu.solve(mv)
        kappa2 = (w @ mv) / (w @ (mass @ w))
        v = w
    return 1.0 / np.sqrt(kappa2)


# Model parameters of the example
eps_f, eps_d = 400.0, 10.0
width_nm, height_nm = 100.0, 1000.0
field = 0.01                         # applied field, MV/cm
loss_f = 0.02                        # loss tangent of the ferroelectric
defect_nm, eps_layer = 1.0, 40.0     # defect half-width and layer thickness; layer permittivity
# Rough inputs used only to size neglected effects
polarization = 50.0                  # spontaneous polarization, uC/cm2
breakdown = 5.0                      # breakdown field of the dielectric, MV/cm
coupling = 0.6                       # shear piezoelectric coupling factor
conductivity = 1e-8                  # ferroelectric leakage, S/m

geo = np.sqrt(eps_f * eps_d)

# Geometric mean at high, low and complex contrast
k_coarse, k_fine, k_best = effective(checkerboard, eps_f, eps_d)
assert abs(k_best / geo - 1) < 4e-3
k_low = effective(checkerboard, 4.0, 1.0)[2]
assert abs(k_low / 2.0 - 1) < 3e-3
lossy = eps_f * (1 + 0.5j)
k_lossy = effective(checkerboard, lossy, eps_d + 0j)[2]
assert abs(k_lossy / np.sqrt(lossy * eps_d) - 1) < 5e-3

# Equal areas without exchange symmetry: product law holds, geometric mean fails
side = np.sqrt(0.5)
k_inc = effective(inclusion, eps_f, eps_d, side)[2]
k_swap = effective(inclusion, eps_d, eps_f, side)[2]
assert abs(k_inc * k_swap / geo**2 - 1) < 1e-2
assert abs(k_inc / geo - 1) > 0.2

# Isotropy: full periodic cell with an oblique mean field, solved by Fourier series
n = 64
half = np.arange(n) < n // 2
eps_grid = np.where(half[:, None] == half[None, :], 4.0, 1.0)
kx, ky = np.meshgrid(np.fft.fftfreq(n), np.fft.fftfreq(n), indexing="ij")
k2 = kx**2 + ky**2
k2[0, 0] = 1.0
mean_e = np.array([np.cos(np.pi / 6), np.sin(np.pi / 6)])
e_grid = mean_e[:, None, None] * np.ones((2, n, n))
for _ in range(60):
    tau = np.fft.fft2((eps_grid - 2.5) * e_grid)
    p = (kx * tau[0] + ky * tau[1]) / (2.5 * k2)
    e_hat = -np.stack([kx * p, ky * p])
    e_hat[:, 0, 0] = mean_e * n * n
    e_grid = np.fft.ifft2(e_hat).real
mean_d = (eps_grid * e_grid).mean(axis=(1, 2))
assert np.allclose(mean_d, 2.0 * mean_e, atol=0.02)

# Local duality: rotated displacement against a separately solved dual problem
h, c = graded_mesh(0.5, 0.5, FINE)
is_f = checkerboard(c, c)
eps = np.where(is_f, eps_f, eps_d)
eps_dual = np.where(is_f, eps_d, eps_f)
energy, gx, gy = solve_cell(eps, h, h)
_, dual_a, dual_b = solve_cell(eps_dual.T.copy(), h, h)
dual_x, dual_y = dual_b.T, dual_a.T
weight = eps_dual * h[:, None] * h[None, :]
gap2 = (dual_x + eps * gy / geo)**2 + (dual_y - eps * gx / geo)**2
dual_error = np.sqrt((weight * gap2).sum()
                     / (weight * (dual_x**2 + dual_y**2)).sum())
assert dual_error < 0.06

# Equal energy sharing and rms fields in each phase (each fills half the area)
share_f = energy[is_f].sum() / energy.sum()
assert abs(share_f - 0.5) < 0.01
rms_f = np.sqrt(2 * energy[is_f].sum() / eps_f)
rms_d = np.sqrt(2 * energy[~is_f].sum() / eps_d)
assert abs(rms_f / np.sqrt(geo / eps_f) - 1) < 0.02
assert abs(rms_d / np.sqrt(geo / eps_d) - 1) < 0.02


# Corner exponent: sector matching for either sign, and energy in nested squares
def corner_exponent(ratio):
    return 4 / np.pi * np.arctan(np.sqrt(complex(ratio)))


def sector(permittivity, beta):
    angle = beta * np.pi / 2
    return np.array([[np.cos(angle), np.sin(angle) / permittivity],
                     [-permittivity * np.sin(angle), np.cos(angle)]])


for test_f in (eps_f, -eps_f):
    b = corner_exponent(eps_d / test_f)
    turn = sector(eps_d, b) @ sector(test_f, b)
    assert abs(np.linalg.det(turn + np.eye(2))) < 1e-9
beta = corner_exponent(eps_d / eps_f).real
beta_negative = corner_exponent(-eps_d / eps_f)
assert abs(beta_negative.real) < 1e-12 and abs(beta_negative.imag) > 0.1
distance = np.maximum(abs(c)[:, None], abs(c)[None, :])
r1, r2 = 0.5 * np.exp(-20.0 * np.array([16, 40]) / FINE)
slope = np.log(energy[distance < r1].sum() / energy[distance < r2].sum())
slope /= np.log(r1 / r2)
assert abs(slope / (2 * beta) - 1) < 0.04
contrast_limit = 1 / np.tan(np.pi / 8)**2     # contrast at which beta = 1/2
assert abs(corner_exponent(1 / contrast_limit).real - 0.5) < 1e-12

# Neglected effects: corner defects and interface layer
size = defect_nm / width_nm
hb, cb = graded_mesh(0.5, 0.5, FINE, breaks=(size,))
f_b = checkerboard(cb, cb)
eps_b = np.where(f_b, eps_f, eps_d)
near_x, near_y = abs(cb)[:, None] < size, abs(cb)[None, :] < size
corner = near_x & near_y
en_b, gx_b, gy_b = solve_cell(eps_b, hb, hb)
k_ideal = en_b.sum()
k_gap = solve_cell(np.where(corner, eps_d, eps_b), hb, hb)[0].sum()
k_bridge = solve_cell(np.where(corner, eps_f, eps_b), hb, hb)[0].sum()
defect_product = k_gap * k_bridge / geo**2
assert abs(defect_product - 1) < 0.05
assert k_gap < k_ideal < k_bridge
layered = np.where(f_b & (near_x | near_y), eps_layer, eps_b)
k_layer = solve_cell(layered, hb, hb)[0].sum()

# Neglected effects: local fields and nonlinearity
area = hb[:, None] * hb[None, :]
corner_f = np.sqrt(en_b[corner & f_b].sum()
                   / (eps_f * area[corner & f_b].sum())) * field
corner_d = np.sqrt(en_b[corner & ~f_b].sum()
                   / (eps_d * area[corner & ~f_b].sum())) * field
# 1 uC/cm2 = 1e-2 C/m2 and 1 MV/cm = 1e8 V/m
rotation_field = polarization * 1e-2 / (constants.epsilon_0 * eps_f) / 1e8
outer_f = f_b & ~corner
local2 = (gx_b**2 + gy_b**2) * (field / rotation_field)**2
nonlinear = (en_b * local2)[outer_f].sum() / k_ideal

# Neglected effects: finite height, clamping, leakage
uniform_decay = surface_decay_length(np.ones_like(eps), h)
assert abs(uniform_decay * np.pi * np.sqrt(2) - 1) < 0.03
decay_nm = surface_decay_length(eps, h) * width_nm
clamped = np.sqrt(eps_f * (1 - coupling**2) * eps_d)
leak_hz = conductivity / (2 * np.pi * constants.epsilon_0 * eps_f)

displacement = constants.epsilon_0 * geo * field * 1e8 * 100
eps_complex = np.sqrt(eps_f * (1 + 1j * loss_f) * eps_d)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("input eps_f", eps_f)
show("input eps_d", eps_d)
show("input column width", width_nm, "nm")
show("input column height", height_nm, "nm")
show("input applied field", field, "MV/cm")
show("geometric mean eps_eff", geo, digits=5)
show("finite elements, coarse mesh", k_coarse, digits=5)
show("finite elements, fine mesh", k_fine, digits=5)
show("finite elements, extrapolated", k_best, digits=5)
show("mesh shift, coarse to fine", 100 * (k_fine / k_coarse - 1), "%", 3)
show("arithmetic mean (parallel layers)", (eps_f + eps_d) / 2)
show("harmonic mean (series layers)", 2 * eps_f * eps_d / (eps_f + eps_d))
show("contrast 4:1, extrapolated eps_eff", k_low, digits=5)
print(f"oblique field, contrast 4:1, mean E: {mean_e[0]:.4f}, {mean_e[1]:.4f}")
print(f"oblique field, contrast 4:1, mean D: {mean_d[0]:.4f}, {mean_d[1]:.4f}")
show("half-area ferroelectric inclusion eps_eff", k_inc)
show("half-area dielectric inclusion eps_eff", k_swap)
show("inclusion product / (eps_f eps_d)", k_inc * k_swap / geo**2, digits=5)
show("local duality relative error", 100 * dual_error, "%", 2)
show("energy share of ferroelectric", share_f)
show("mean displacement", displacement, "uC/cm2")
show("rms field in ferroelectric", rms_f * field, "MV/cm", 3)
show("rms field in dielectric", rms_d * field, "MV/cm", 3)
show("input ferroelectric loss tangent", loss_f)
show("composite loss tangent", eps_complex.imag / eps_complex.real)
show("corner exponent beta", beta)
show("half energy slope from finite elements", slope / 2)
show("imaginary beta for eps_f = -400", beta_negative.imag)
show("contrast where mean E^4 diverges", contrast_limit)
show("corner defect half-width and layer thickness", defect_nm, "nm")
show("eps_eff with corner gaps", k_gap, digits=3)
show("eps_eff with corner bridges", k_bridge, digits=3)
show("gap-bridge product / (eps_f eps_d)", defect_product)
show("change by corner gaps", 100 * (k_gap / k_ideal - 1), "%", 3)
show("change by corner bridges", 100 * (k_bridge / k_ideal - 1), "%", 3)
show("assumed interface-layer permittivity", eps_layer)
show("eps_eff with interface layer", k_layer, digits=3)
show("change by interface layer", 100 * (k_layer / k_ideal - 1), "%", 3)
show("rough shear coupling factor", coupling)
show("change if ferroelectric shear is clamped", 100 * (clamped / geo - 1), "%", 3)
show("surface decay length", decay_nm, "nm", 3)
show("height fraction near both ends", 200 * decay_nm / height_nm, "%", 3)
show("rough spontaneous polarization", polarization, "uC/cm2")
show("polarization-rotation field scale", rotation_field, "MV/cm", 3)
show("corner rms field, ferroelectric", corner_f, "MV/cm", 3)
show("corner rms field, dielectric", corner_d, "MV/cm", 3)
show("rough dielectric breakdown field", breakdown, "MV/cm")
show("corner field / breakdown field", corner_d / breakdown, digits=2)
show("energy-weighted squared ratio of field to rotation scale, ferroelectric outside corners", 100 * nonlinear, "%", 2)
show("rough ferroelectric conductivity", conductivity, "S/m")
show("leakage crossover frequency", leak_hz, "Hz", 2)
print("all tests passed")
```

It prints:

```
input eps_f: 400
input eps_d: 10
input column width: 100 nm
input column height: 1000 nm
input applied field: 0.01 MV/cm
geometric mean eps_eff: 63.246
finite elements, coarse mesh: 63.671
finite elements, fine mesh: 63.363
finite elements, extrapolated: 63.26
mesh shift, coarse to fine: -0.484 %
arithmetic mean (parallel layers): 205
harmonic mean (series layers): 19.51
contrast 4:1, extrapolated eps_eff: 2
oblique field, contrast 4:1, mean E: 0.8660, 0.5000
oblique field, contrast 4:1, mean D: 1.7320, 0.9999
half-area ferroelectric inclusion eps_eff: 29.17
half-area dielectric inclusion eps_eff: 137.1
inclusion product / (eps_f eps_d): 1
local duality relative error: 2 %
energy share of ferroelectric: 0.5015
mean displacement: 0.056 uC/cm2
rms field in ferroelectric: 0.00399 MV/cm
rms field in dielectric: 0.0251 MV/cm
input ferroelectric loss tangent: 0.02
composite loss tangent: 0.009999
corner exponent beta: 0.1997
half energy slope from finite elements: 0.1997
imaginary beta for eps_f = -400: 0.203
contrast where mean E^4 diverges: 5.828
corner defect half-width and layer thickness: 1 nm
eps_eff with corner gaps: 48.9
eps_eff with corner bridges: 82.1
gap-bridge product / (eps_f eps_d): 1.004
change by corner gaps: -22.8 %
change by corner bridges: 29.6 %
assumed interface-layer permittivity: 40
eps_eff with interface layer: 47.7
change by interface layer: -24.7 %
rough shear coupling factor: 0.6
change if ferroelectric shear is clamped: -20 %
surface decay length: 28.3 nm
height fraction near both ends: 5.67 %
rough spontaneous polarization: 50 uC/cm2
polarization-rotation field scale: 1.41 MV/cm
corner rms field, ferroelectric: 0.0861 MV/cm
corner rms field, dielectric: 0.539 MV/cm
rough dielectric breakdown field: 5 MV/cm
corner field / breakdown field: 0.11
energy-weighted squared ratio of field to rotation scale, ferroelectric outside corners: 0.0023 %
rough ferroelectric conductivity: 1e-08 S/m
leakage crossover frequency: 0.45 Hz
all tests passed
```
